# How mobile must a semimetal's carriers be to match copper?: test program

```python
# Result under test: a conductor with carrier density n matches copper's bulk
# resistivity rho when its mean drift mobility is mu = 1/(n e rho).
# For n = 1e20 cm^-3 and rho about 1.7 microohm cm, mu is about 37000 cm^2/(V s).
# Further symbols: g = number of equal non-degenerate Fermi spheres (spin counted),
# kF = Fermi wavenumber, v = Fermi speed, tau = transport lifetime, mfp = v tau.
# The program also sizes thermal smearing, film surfaces, contacts and surface arcs.
# SI units inside; engineering units in the printed output.
import numpy as np
from scipy.constants import e, h, hbar, k as kB, m_e, pi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# Inputs: rough typical values and chosen dimensions
rho_cu = 1.7e-8
n = 1e26
g = 4
v = 2e5
T = 300.0
a_cu = 0.36e-9
thickness = 20e-9
length = 1000e-9
arc_length = 20e9
arc_mfp = 20e-9


def required_mobility(density, resistivity):
    return 1 / (density * e * resistivity)


def fermi_wavenumber(density, sheets):
    return (6 * pi**2 * density / sheets) ** (1 / 3)


def film_ratio(kappa):
    """Classical film conductivity over bulk: diffuse surfaces, one lifetime."""
    integral = quad(lambda u: (u - u**3) * (1 - np.exp(-kappa / u)),
                    0, 1, epsabs=1e-12, epsrel=1e-10, limit=300)[0]
    return 1 - 1.5 * integral / kappa


mu = required_mobility(n, rho_cu)
kF = fermi_wavenumber(n, g)
mfp = hbar * kF * mu / e
tau = mfp / v
EF = hbar * v * kF

# Copper as a free-electron metal with one electron per atom, fcc cell
n_cu = 4 / a_cu**3
mu_cu = required_mobility(n_cu, rho_cu)
kF_cu = fermi_wavenumber(n_cu, 2)
v_cu = hbar * kF_cu / m_e
mfp_cu = hbar * kF_cu * mu_cu / e
tau_cu = mfp_cu / v_cu

# Test: count the allowed states of a periodic box inside the Fermi spheres
box = 200e-9
radius = kF * box / (2 * pi)
i = np.arange(-int(radius) - 1, int(radius) + 2)
count = np.sum(i[:, None, None]**2 + i[None, :, None]**2
               + i[None, None, :]**2 <= radius**2)
n_counted = g * count / box**3
assert abs(n_counted / n - 1) < 0.01  # finite-box surface error

# Test: current of displaced Fermi spheres of a linear band
x, w = np.polynomial.legendre.leggauss(500)
q, wq = (x[:, None] + 1) / 2, w[:, None] / 2
c, wc = x[None, :], w[None, :]
shift = 0.01
kx = q * c + shift
kabs = np.sqrt(q**2 + 2 * q * c * shift + shift**2)
velocity_sum = 2 * pi * np.sum(wq * wc * q**2 * kx / kabs)
current = g * e * v * kF**3 * velocity_sum / (2 * pi)**3
field = shift * kF * hbar / (e * tau)
rho_shifted = field / current
assert abs(rho_shifted / rho_cu - 1) < 1e-3  # finite shift and quadrature

# Test: a hole pocket and an equal electron pocket carry current the same way
k_grid = np.linspace(-pi, pi, 400000, endpoint=False)


def band_current(half_width, displacement):
    wrapped = (k_grid - displacement + pi) % (2 * pi) - pi
    return np.sum(2 * np.sin(k_grid[np.abs(wrapped) < half_width]))


electron_current = band_current(0.4, 0.01)
hole_current = band_current(pi - 0.4, 0.01)
assert electron_current > 0
assert abs(hole_current / electron_current - 1) < 0.01  # grid edges

# Thermal smearing, energies in units of EF
t = kB * T / EF
m = brentq(lambda y: y**3 + pi**2 * t**2 * y - 1, 0, 1)
thermal_ratio = m**2 + pi**2 * t**2 / 3
top = 1 + 45 * t


def net_density(y):
    return 3 * quad(lambda E: E**2 * (expit((y - E) / t) - expit(-(y + E) / t)),
                    0, top, epsabs=1e-11, limit=200)[0]


def slope(E, y):
    f = expit((y - E) / t)
    return f * (1 - f) / t


m_quad = brentq(lambda y: net_density(y) - 1, 0.1, 1.5)
ratio_quad = quad(lambda E: E**2 * slope(E, m_quad), -top, top,
                  points=[0, m_quad], epsabs=1e-11, limit=300)[0]
hole_fraction = 3 * quad(lambda E: E**2 * expit(-(m_quad + E) / t), 0, top)[0]
assert abs(m_quad - m) < 1e-6
assert abs(ratio_quad - thermal_ratio) < 1e-6

# Film: formula against random free flights that end at a collision or surface
rng = np.random.default_rng(7)
film = {}
for name, path in (("semimetal", mfp), ("copper", mfp_cu)):
    kappa = thickness / path
    film[name] = film_ratio(kappa)
    N = 2000000
    z = kappa * rng.random(N)
    u = rng.uniform(-1, 1, N)
    phi = rng.uniform(0, 2 * pi, N)
    to_wall = np.where(u > 0, kappa - z, z) / np.abs(u)
    flight = np.minimum(to_wall, rng.exponential(size=N))
    sample = 3 * (1 - u**2) * np.cos(phi)**2 * flight
    error = sample.std() / np.sqrt(N)
    assert error < 0.02 * film[name]
    assert abs(sample.mean() - film[name]) < 5 * error  # sampling error

# Contact resistance times area: formula against a count of transverse modes
contact_area = 4 * rho_cu * mfp / 3
contact_area_cu = 4 * rho_cu * mfp_cu / 3
width = 2000e-9
mode_radius = kF * width / (2 * pi)
j = np.arange(-int(mode_radius) - 1, int(mode_radius) + 2)
modes = g * np.sum(j[:, None]**2 + j[None, :]**2 <= mode_radius**2)
contact_counted = h / e**2 / modes * width**2
assert abs(contact_counted / contact_area - 1) < 0.01  # finite width

# Parallel straight surface arcs, arc_length in total on each face:
# formula against a thermal sum over surface states
arc_sheet = e**2 / h * arc_length * arc_mfp / (2 * pi)
side = 2000e-9
dk = 2 * pi / side
k_along = dk * np.arange(-3000, 3001)
k_across = dk * np.arange(-5000, 5001)
states_across = np.sum(np.abs(k_across) < arc_length / 2)
occupation = expit(-hbar * v * k_along / (kB * T))
minus_slope = occupation * (1 - occupation) / (kB * T)
arc_sum = (e**2 * (arc_mfp / v) * v**2 * np.sum(minus_slope)
           * states_across / side**2)
assert abs(arc_sum / arc_sheet - 1) < 2e-3  # discrete arc ends
copper_sheet = thickness / rho_cu
arc_share = 2 * arc_sheet / copper_sheet

# The rounded claim
assert abs(mu * 1e4 - 37000) < 500


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Copper resistivity, rough input", rho_cu * 1e8, "microohm cm")
show("Semimetal carrier density", n * 1e-6, "cm^-3")
show("Fermi sheets, spin counted", g)
show("Fermi speed, rough input", v, "m/s")
show("Temperature", T, "K")
print(f"Required mobility: {mu*1e4:.0f} cm^2/(V s)")
print(f"Required mobility: {mu:.2f} m^2/(V s)")
for r in (1.6, 1.8):
    value = required_mobility(n, r * 1e-8) * 1e4
    print(f"Required mobility if copper is {r} microohm cm: {value:.0f} cm^2/(V s)")
print(f"Mean mobility if 1e20 cm^-3 of each species: "
      f"{required_mobility(2*n, rho_cu)*1e4:.0f} cm^2/(V s)")
print(f"Electron mobility if half of 1e20 are immobile holes: "
      f"{required_mobility(n/2, rho_cu)*1e4:.0f} cm^2/(V s)")
show("Density needed at 1000 cm^2/(V s)", 1e-6 / (e * 0.1 * rho_cu), "cm^-3")
show("Resistivity at 1e20 cm^-3 and 1000 cm^2/(V s)",
     1e8 / (n * e * 0.1), "microohm cm")
show("Semimetal Fermi wavenumber", kF * 1e-9, "nm^-1")
show("Semimetal Fermi energy from node", EF / e, "eV")
show("Required mean free path", mfp * 1e9, "nm", 4)
show("Required lifetime", tau * 1e12, "ps")
show("Required hbar/tau over kT", hbar / (tau * kB * T))
show("Copper lattice constant, rough input", a_cu * 1e9, "nm")
show("Copper carrier density", n_cu * 1e-6, "cm^-3")
show("Copper mobility", mu_cu * 1e4, "cm^2/(V s)")
show("Copper Fermi wavenumber", kF_cu * 1e-9, "nm^-1")
show("Copper Fermi speed", v_cu, "m/s")
show("Copper mean free path", mfp_cu * 1e9, "nm")
show("Copper lifetime", tau_cu * 1e12, "ps")
show("Copper hbar/tau over kT", hbar / (tau_cu * kB * T))
show("Lifetime ratio, semimetal to copper", tau / tau_cu)
show("Thermal energy kT", kB * T / e, "eV")
show("Semimetal kT/EF", t)
show("Chemical potential over EF", m)
show("Electrical conductivity factor from smearing, energy-independent lifetime", thermal_ratio)
show("Required lifetime with smearing, if energy-independent", tau / thermal_ratio * 1e12, "ps")
show("Thermal holes over net density", hole_fraction)
show("Film thickness", thickness * 1e9, "nm")
show("Classical semimetal film conductivity over bulk", film["semimetal"])
show("Classical semimetal film resistivity", rho_cu / film["semimetal"] * 1e8, "microohm cm")
show("Copper film conductivity over bulk", film["copper"])
show("Copper film resistivity", rho_cu / film["copper"] * 1e8, "microohm cm")
show("Semimetal kF d/pi", kF * thickness / pi)
show("Wire length", length * 1e9, "nm", 4)
show("Semimetal contact resistance times area", contact_area * 1e12, "ohm um^2")
show("Semimetal contact term", contact_area / length * 1e8, "microohm cm")
show("Copper contact term", contact_area_cu / length * 1e8, "microohm cm")
show("Total arc length per face, rough input", arc_length * 1e-9, "nm^-1")
show("Arc mean free path, chosen", arc_mfp * 1e9, "nm")
show("Arc sheet conductance, two faces", 2 * arc_sheet, "S")
show("Bulk-like copper sheet conductance", copper_sheet, "S")
show("Arc conductance over bulk-like copper sheet conductance", 100 * arc_share, "percent")
show("Arc mean free path needed to match bulk-like copper sheet", arc_mfp / arc_share * 1e9, "nm")
show("Test: resistivity from displaced spheres", rho_shifted * 1e8, "microohm cm", 5)
show("Test: density from state count", n_counted * 1e-6, "cm^-3", 4)
show("Test: hole over electron current", hole_current / electron_current, "", 4)
print("PASS")
```

Output:

```
Copper resistivity, rough input: 1.7 microohm cm
Semimetal carrier density: 1e+20 cm^-3
Fermi sheets, spin counted: 4
Fermi speed, rough input: 2e+05 m/s
Temperature: 300 K
Required mobility: 36715 cm^2/(V s)
Required mobility: 3.67 m^2/(V s)
Required mobility if copper is 1.6 microohm cm: 39009 cm^2/(V s)
Required mobility if copper is 1.8 microohm cm: 34675 cm^2/(V s)
Mean mobility if 1e20 cm^-3 of each species: 18357 cm^2/(V s)
Electron mobility if half of 1e20 are immobile holes: 73430 cm^2/(V s)
Density needed at 1000 cm^2/(V s): 3.67e+21 cm^-3
Resistivity at 1e20 cm^-3 and 1000 cm^2/(V s): 62.4 microohm cm
Semimetal Fermi wavenumber: 1.14 nm^-1
Semimetal Fermi energy from node: 0.15 eV
Required mean free path: 2754 nm
Required lifetime: 13.8 ps
Required hbar/tau over kT: 0.00185
Copper lattice constant, rough input: 0.36 nm
Copper carrier density: 8.57e+22 cm^-3
Copper mobility: 42.8 cm^2/(V s)
Copper Fermi wavenumber: 13.6 nm^-1
Copper Fermi speed: 1.58e+06 m/s
Copper mean free path: 38.5 nm
Copper lifetime: 0.0243 ps
Copper hbar/tau over kT: 1.05
Lifetime ratio, semimetal to copper: 566
Thermal energy kT: 0.0259 eV
Semimetal kT/EF: 0.172
Chemical potential over EF: 0.903
Electrical conductivity factor from smearing, energy-independent lifetime: 0.912
Required lifetime with smearing, if energy-independent: 15.1 ps
Thermal holes over net density: 0.000163
Film thickness: 20 nm
Classical semimetal film conductivity over bulk: 0.0292
Classical semimetal film resistivity: 58.3 microohm cm
Copper film conductivity over bulk: 0.531
Copper film resistivity: 3.2 microohm cm
Semimetal kF d/pi: 7.26
Wire length: 1000 nm
Semimetal contact resistance times area: 0.0624 ohm um^2
Semimetal contact term: 6.24 microohm cm
Copper contact term: 0.0872 microohm cm
Total arc length per face, rough input: 20 nm^-1
Arc mean free path, chosen: 20 nm
Arc sheet conductance, two faces: 0.00493 S
Bulk-like copper sheet conductance: 1.18 S
Arc conductance over bulk-like copper sheet conductance: 0.419 percent
Arc mean free path needed to match bulk-like copper sheet: 4.77e+03 nm
Test: resistivity from displaced spheres: 1.7 microohm cm
Test: density from state count: 1.001e+20 cm^-3
Test: hole over electron current: 1
PASS
```
